# Raman Interference Enhancement and Layer Counting on Oxidised Silicon: a numerical check

```python
"""
Raman intensity of a layered flake on oxidised silicon.
Result under test: I(N) = S * integral_0^L |F_ex(x)|^2 |F_em(x)|^2 dx, L = N*a.
F_ex, F_em: in-plane field at depth x per unit incident field, at the laser and
Stokes wavelengths. The emission factor is tested with a radiating dipole sheet.
N: layer number; a: layer spacing; S: Raman strength per unit depth (set to 1).
Enhancement: I(N) divided by I(N) of the same flake suspended in air.
Time factor exp(-i omega t); absorbing media have positive imaginary index.
Lengths are in nm unless a name says otherwise. Optical data are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import jv

SPACING = 0.335
OXIDE = 300.0
SHIFT_CM = 1580.0
LASER = 532.0
STOKES = 1.0 / (1.0 / LASER - SHIFT_CM * 1e-7)
WAVELENGTH = {"ex": LASER, "em": STOKES}
N_FLAKE = 2.6 + 1.3j
N_OXIDE = 1.46
N_SILICON = {"ex": 4.15 + 0.04j, "em": 4.00 + 0.03j}
APERTURE = 0.8


def maxwell_pair(eps, eps_z, sine, pol):
    """Coefficients in E' = i k alpha H and H' = i k beta E."""
    if pol == "s":
        return 1.0, eps - sine**2
    return 1.0 - sine**2 / eps_z, eps


def make_stack(number, line, oxide=OXIDE, flake=N_FLAKE, gap=0.0,
               eps_z=None, supported=True):
    """Layers as (in-plane eps, out-of-plane eps, thickness), then substrate eps."""
    eps = flake**2
    layers = [(eps, eps if eps_z is None else eps_z, number * SPACING)]
    if not supported:
        return layers, 1.0
    if gap > 0:
        layers.append((1.0, 1.0, gap))
    layers.append((N_OXIDE**2, N_OXIDE**2, oxide))
    return layers, N_SILICON[line]**2


def coefficients(line, layers, substrate, sine=0.0, pol="s"):
    """Wave number in the flake and amplitudes of its down and up waves."""
    k = 2 * np.pi / WAVELENGTH[line]
    media = [(1.0, 1.0, 0.0)] + layers + [(substrate, substrate, 0.0)]
    q, y = [], []
    for eps, eps_z, _ in media:
        alpha, beta = maxwell_pair(eps, eps_z, sine, pol)
        root = np.sqrt(alpha * beta + 0j)
        q.append(root)
        y.append(beta / root)
    reflection = (y[-2] - y[-1]) / (y[-2] + y[-1])
    for j in range(len(layers), 1, -1):
        returned = reflection * np.exp(2j * k * q[j] * media[j][2])
        r = (y[j - 1] - y[j]) / (y[j - 1] + y[j])
        reflection = (r + returned) / (1 + r * returned)
    returned = reflection * np.exp(2j * k * q[1] * media[1][2])
    r = (y[0] - y[1]) / (y[0] + y[1])
    down = 2 * y[0] / (y[0] + y[1]) / (1 + r * returned)
    if pol == "p":
        down = down * np.sqrt(1 - sine**2)
    return k * q[1], down, down * returned


def field(coef, x):
    q, down, up = coef
    return down * np.exp(1j * q * x) + up * np.exp(-1j * q * x)


def depth_integral(first, second, length):
    """Closed integral of |field(first) * field(second)|^2 over the flake."""
    terms = []
    for sign1, amp1 in ((1, first[1]), (-1, first[2])):
        for sign2, amp2 in ((1, second[1]), (-1, second[2])):
            terms.append((sign1 * first[0] + sign2 * second[0], amp1 * amp2))
    total = 0j
    for q1, c1 in terms:
        for q2, c2 in terms:
            z = 1j * (q1 - np.conj(q2)) * length
            factor = 1.0 if abs(z) < 1e-13 else np.expm1(z) / z
            total += c1 * np.conj(c2) * length * factor
    return total.real


def signal(number, **options):
    ex = coefficients("ex", *make_stack(number, "ex", **options))
    em = coefficients("em", *make_stack(number, "em", **options))
    return depth_integral(ex, em, number * SPACING)


def enhancement(number, **options):
    flake = options.get("flake", N_FLAKE)
    return signal(number, **options) / signal(number, flake=flake, supported=False)


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (nodes + 1) / 2, weights * (high - low) / 2


# ---- Direct numerical solution of Maxwell's equations ----
def integrate(state, layer, k, distance, sine, pol):
    alpha, beta = maxwell_pair(layer[0], layer[1], sine, pol)
    solution = solve_ivp(
        lambda _, v: np.array([1j * k * alpha * v[1], 1j * k * beta * v[0]]),
        (0.0, distance), np.array(state, dtype=complex),
        method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    return solution.y[:, -1]


def direct_solution(line, layers, substrate, x, sine=0.0, pol="s"):
    """Incident-wave field at x, sheet emission factor, and flux lost in flake."""
    k = 2 * np.pi / WAVELENGTH[line]
    alpha, beta = maxwell_pair(substrate, substrate, sine, pol)
    bottom = np.array([1.0, np.sqrt(beta / alpha + 0j)])
    for layer in reversed(layers[1:]):
        bottom = integrate(bottom, layer, k, -layer[2], sine, pol)
    flake = layers[0]
    at_x = integrate(bottom, flake, k, -(flake[2] - x), sine, pol)
    top = integrate(at_x, flake, k, -x, sine, pol)
    cosine = np.sqrt(1 - sine**2)
    y_air = cosine if pol == "s" else 1 / cosine
    scale = 1.0 if pol == "s" else cosine
    incident = (top[0] + top[1] / y_air) / 2
    above = integrate([1.0, -y_air], flake, k, x, sine, pol)
    source = 4j * np.pi * k
    outgoing = source / (above[0] * at_x[1] / at_x[0] - above[1])
    emission = scale * outgoing * y_air / (source / 2)
    lost = ((top[0] * np.conj(top[1])).real
            - (bottom[0] * np.conj(bottom[1])).real) / abs(incident)**2
    return scale * at_x[0] / incident, emission, lost


EPS_Z = 1.8**2
for line in ("ex", "em"):
    for sine, pol in ((0.0, "s"), (0.6, "s"), (0.6, "p")):
        layers, substrate = make_stack(30, line, eps_z=EPS_Z, gap=0.5)
        expected = field(coefficients(line, layers, substrate, sine, pol), 3.7)
        incoming, emitted, _ = direct_solution(line, layers, substrate, 3.7, sine, pol)
        assert abs(incoming - expected) < 1e-7
        assert abs(emitted - expected) < 1e-7

test_number = 60
x_nodes, x_weights = gauss(0, test_number * SPACING, 10)
numerical = 0.0
for x, weight in zip(x_nodes, x_weights):
    incoming = direct_solution("ex", *make_stack(test_number, "ex"), x)[0]
    emitted = direct_solution("em", *make_stack(test_number, "em"), x)[1]
    numerical += weight * abs(incoming * emitted)**2
integral_error = abs(numerical / signal(test_number) - 1)
assert integral_error < 1e-7

# ---- Thin-flake law, with quadratic error in thickness ----
def wafer_admittance(line):
    k = 2 * np.pi / WAVELENGTH[line]
    n_si = N_SILICON[line]
    r = (N_OXIDE - n_si) / (N_OXIDE + n_si) * np.exp(2j * k * N_OXIDE * OXIDE)
    return N_OXIDE * (1 - r) / (1 + r)


def thin_signal(number):
    length, result = number * SPACING, number * SPACING
    for line in ("ex", "em"):
        k, yb = 2 * np.pi / WAVELENGTH[line], wafer_admittance(line)
        bare = 2 / (1 + yb)
        factor = bare * (1 - 0.5j * k * length * yb)
        factor /= 1 - 0.5j * k * length * (N_FLAKE**2 + yb) * bare
        result *= abs(factor)**2
    return result


thin_errors = [abs(thin_signal(d / SPACING) / signal(d / SPACING) - 1)
               for d in (0.2, 0.1)]
thin_ratio = thin_errors[0] / thin_errors[1]
assert 3.5 < thin_ratio < 4.5

# ---- Intensity against layer number ----
numbers = np.arange(1, 801)
intensity = np.array([signal(n) for n in numbers])
relative = intensity / intensity[0]


def first_peak(values):
    drops = np.where(np.diff(values) < 0)[0]
    assert drops.size > 0
    return int(drops[0] + 1)


peak = first_peak(intensity)
clear_peak = first_peak([signal(n, flake=N_FLAKE.real) for n in range(1, 401)])
thin_peak = first_peak([thin_signal(n) for n in range(1, 401)])
assert clear_peak > peak
small_steps = np.where(np.diff(intensity) / intensity[:-1] <= 0.05)[0]
last_clear_step = int(small_steps[0])

# ---- Best oxide thickness for one layer ----
oxides = np.arange(20, 341)
oxide_curve = np.array([enhancement(1, oxide=float(d)) for d in oxides])
inside = oxide_curve[1:-1]
maxima = np.where((inside > oxide_curve[:-2]) & (inside > oxide_curve[2:]))[0] + 1
quarter_wave = 1 / (2 * N_OXIDE * (1 / LASER + 1 / STOKES))
assert len(maxima) == 2
assert abs(oxides[maxima[0]] - quarter_wave) < 3
assert abs(oxides[maxima[1]] - 3 * quarter_wave) < 3
darkest = maxima[0] + np.argmin(oxide_curve[maxima[0]:maxima[1]])

# ---- Interlayer phonon partners: intensity sum and in-phase mode ----
ex_peak = coefficients("ex", *make_stack(peak, "ex"))
em_peak = coefficients("em", *make_stack(peak, "em"))
middles = (np.arange(peak) + 0.5) * SPACING
amplitudes = field(ex_peak, middles) * field(em_peak, middles)
chain = 2 * np.eye(peak) - np.eye(peak, k=1) - np.eye(peak, k=-1)
chain[0, 0] = chain[-1, -1] = 1
_, modes = np.linalg.eigh(chain)
mode_intensity = abs(modes.T @ amplitudes)**2
layer_sum = np.sum(abs(amplitudes)**2)
assert abs(mode_intensity.sum() / layer_sum - 1) < 1e-10
assert abs(mode_intensity[0] / (abs(amplitudes.sum())**2 / peak) - 1) < 1e-9
in_phase_share = mode_intensity[0] / layer_sum
discrete_error = SPACING * layer_sum / intensity[peak - 1] - 1
assert abs(discrete_error) < 1e-3

# ---- Consequences of two common shortcuts ----
def product_shortcut(number):
    unity = (0.0, 1.0, 0.0)
    length = number * SPACING
    parts = [depth_integral(coefficients(line, *make_stack(number, line)), unity, length)
             for line in ("ex", "em")]
    return parts[0] * parts[1] / length / signal(number) - 1


ex_one = coefficients("ex", *make_stack(1, "ex"))
em_one = coefficients("em", *make_stack(1, "em"))
no_shift_error = depth_integral(ex_one, ex_one, SPACING) / intensity[0] - 1

# ---- Finite numerical aperture ----
def cone_signal(number, aperture=APERTURE, **options):
    theta, weights = gauss(0, np.arcsin(aperture), 32)
    weights = weights * np.sin(theta)
    weights /= weights.sum()
    nodes, depth_weights = gauss(0, number * SPACING, 8)
    product = np.ones(len(nodes))
    for line in ("ex", "em"):
        stack = make_stack(number, line, **options)
        s_wave = coefficients(line, *stack, np.sin(theta), "s")
        p_wave = coefficients(line, *stack, np.sin(theta), "p")
        product *= [0.5 * np.sum(weights * (abs(field(s_wave, x))**2
                                           + abs(field(p_wave, x))**2)) for x in nodes]
    return np.sum(depth_weights * product)


assert abs(cone_signal(4, aperture=0.002) / signal(4) - 1) < 1e-4
theta, weights = gauss(0, np.arcsin(APERTURE), 300)
sine, cosine = np.sin(theta), np.cos(theta)
stack = make_stack(4, "ex")
s_field = field(coefficients("ex", *stack, sine, "s"), 2 * SPACING)
p_field = field(coefficients("ex", *stack, sine, "p"), 2 * SPACING)
radius = np.arange(0, 400.1, 0.25)  # radius times vacuum wave number
pupil = weights * np.sqrt(cosine) * sine
central = jv(0, np.outer(radius, sine)) @ (pupil * (s_field + p_field))
crossed = jv(2, np.outer(radius, sine)) @ (pupil * (s_field - p_field))
spot = np.trapezoid(radius * (abs(central)**2 + abs(crossed)**2), radius) \
    if hasattr(np, "trapezoid") else \
    np.trapz(radius * (abs(central)**2 + abs(crossed)**2), radius)
angle_sum = 2 * np.sum(weights * sine * (abs(s_field)**2 + abs(p_field)**2))
# The finite radius omits a slowly decaying outer tail of the focal spot.
assert abs(spot / angle_sum - 1) < 0.01

# ---- Absorption and a one-dimensional heating estimate ----
# Straight-through flow overestimates the heating for a 1 um spot. Spreading in the
# oxide alone lowers the mean rise to 67 K; an in-plane flake conductivity of
# 1000 W/(m K) lowers it further, to about 12 K.
nodes, depth_weights = gauss(0, peak * SPACING, 16)
k_laser = 2 * np.pi / LASER
absorbed = k_laser * (N_FLAKE**2).imag * np.sum(
    depth_weights * abs(field(ex_peak, nodes))**2)
flux_loss = direct_solution("ex", *make_stack(peak, "ex"), peak * SPACING / 2)[2]
assert abs(absorbed - flux_loss) < 1e-7
POWER_MW, SPOT_UM, OXIDE_CONDUCTIVITY = 1.0, 1.0, 1.4
area = np.pi * (SPOT_UM * 1e-6 / 2)**2
heating = POWER_MW * 1e-3 * absorbed * OXIDE * 1e-9 / (OXIDE_CONDUCTIVITY * area)


def occupation(temperature):
    energy = const.h * const.c * SHIFT_CM * 100
    return 1 / np.expm1(energy / (const.k * temperature))


thermal_change = (1 + occupation(300 + heating)) / (1 + occupation(300)) - 1

# ---- Printed worked example ----
print(f"Laser, Stokes wavelength: {LASER:.1f}, {STOKES:.1f} nm; shift {SHIFT_CM:.0f} cm^-1")
print(f"Layer spacing {SPACING:.3f} nm; oxide {OXIDE:.0f} nm")
print(f"Rough indices: flake {N_FLAKE:.2f}, oxide {N_OXIDE:.2f}")
print(f"Rough silicon index: laser {N_SILICON['ex']:.2f}, Stokes {N_SILICON['em']:.2f}")
for line, coef in (("ex", ex_one), ("em", em_one)):
    yb = wafer_admittance(line)
    print(f"{line}: wafer admittance {yb:.4f}, bare-surface |F|^2 {abs(2/(1+yb))**2:.4f}")
    print(f"{line}: one-layer midplane |F|^2 {abs(field(coef, SPACING/2))**2:.4f}")
print(f"One-layer depth integral: supported {signal(1):.5f} nm, "
      f"suspended {signal(1, supported=False):.5f} nm")
print(f"One-layer enhancement: {enhancement(1):.4f}")
for index in maxima:
    print(f"Oxide maximum: {oxides[index]} nm, enhancement {oxide_curve[index]:.3f}")
print(f"Oxide minimum: {oxides[darkest]} nm, enhancement {oxide_curve[darkest]:.4f}")
print(f"Quarter-wave estimate: {quarter_wave:.1f} nm; three times: {3*quarter_wave:.1f} nm")
for n in (1, 2, 3, 4, 5, 10, 15, 20, 30, 50, 100, 800):
    print(f"N={n}: I(N)/I(1)={relative[n-1]:.4f}, enhancement={enhancement(n):.4f}")
print(f"Peak: N={peak}, thickness {peak*SPACING:.2f} nm, I/I(1)={relative[peak-1]:.4f}")
print(f"First local peak N: thin law {thin_peak}, flake without extinction {clear_peak}")
print(f"Thin law I(4)/I(1): {thin_signal(4)/thin_signal(1):.4f}; "
      f"error ratio on halving thickness {thin_ratio:.3f}")
print(f"Each added layer gives over 5% more intensity up to N={last_clear_step + 1}")
for n in (1, 2, 3, 4):
    later = np.where(intensity[peak:] <= intensity[n - 1])[0]
    twin = str(peak + 1 + later[0]) if later.size else "none up to 800"
    print(f"First N past peak with intensity at or below N={n}: {twin}")
print(f"Separate-integral error: N={peak} {100*product_shortcut(peak):.2f}%, "
      f"N=100 {100*product_shortcut(100):.2f}%")
print(f"Error in I(1) if Stokes shift is ignored: {100*no_shift_error:.2f}%")
print(f"Direct-solution depth-integral relative error: {integral_error:.1e}")
print(f"At peak: in-phase phonon share {100*in_phase_share:.3f}%, "
      f"layer-sum error {100*discrete_error:.4f}%")
base_gain, base_ratio = enhancement(1), relative[3]
print("Changes below: one-layer enhancement; I(4)/I(1)")
variants = (("Oxide -5%", {"oxide": 0.95 * OXIDE}),
            ("Oxide +5%", {"oxide": 1.05 * OXIDE}),
            ("Flake index 2.4+1.0i", {"flake": 2.4 + 1.0j}),
            ("Air gap 0.5 nm", {"gap": 0.5}))
for label, options in variants:
    gain_change = enhancement(1, **options) / base_gain - 1
    ratio_change = signal(4, **options) / signal(1, **options) / base_ratio - 1
    print(f"{label}: {100*gain_change:+.2f}%; {100*ratio_change:+.2f}%")
cone_gain = cone_signal(1) / cone_signal(1, supported=False)
cone_ratio = cone_signal(4) / cone_signal(1)
print(f"Numerical aperture {APERTURE}: {100*(cone_gain/base_gain-1):+.2f}%; "
      f"{100*(cone_ratio/base_ratio-1):+.2f}%")
uniaxial_gain = cone_signal(1, eps_z=EPS_Z) / cone_signal(1, eps_z=EPS_Z, supported=False)
uniaxial_ratio = cone_signal(4, eps_z=EPS_Z) / cone_signal(1, eps_z=EPS_Z)
print(f"Out-of-plane index {np.sqrt(EPS_Z):.1f}, relative to isotropic cone: "
      f"{100*(uniaxial_gain/cone_gain-1):+.3f}%; {100*(uniaxial_ratio/cone_ratio-1):+.3f}%")
print(f"Heating inputs: {POWER_MW:.1f} mW, spot {SPOT_UM:.1f} um, "
      f"oxide conductivity {OXIDE_CONDUCTIVITY:.1f} W/(m K)")
print(f"At peak: absorbed {100*absorbed:.2f}%, heating without lateral spreading (overestimate) {heating:.1f} K")
print(f"Stokes occupation change from 300 K with that overestimate: {100*thermal_change:+.3f}%")
print("done: every assertion held")
```

Running it gives:

```
Laser, Stokes wavelength: 532.0, 580.8 nm; shift 1580 cm^-1
Layer spacing 0.335 nm; oxide 300 nm
Rough indices: flake 2.60+1.30j, oxide 1.46
Rough silicon index: laser 4.15+0.04j, Stokes 4.00+0.03j
ex: wafer admittance 0.6232-0.6217j, bare-surface |F|^2 1.3240
ex: one-layer midplane |F|^2 1.2753
em: wafer admittance 0.5333-0.0366j, bare-surface |F|^2 1.7005
em: one-layer midplane |F|^2 1.6463
One-layer depth integral: supported 0.70334 nm, suspended 0.31832 nm
One-layer enhancement: 2.2095
Oxide maximum: 94 nm, enhancement 2.891
Oxide maximum: 284 nm, enhancement 2.627
Oxide minimum: 189 nm, enhancement 0.0320
Quarter-wave estimate: 95.1 nm; three times: 285.3 nm
N=1: I(N)/I(1)=1.0000, enhancement=2.2095
N=2: I(N)/I(1)=1.8667, enhancement=2.1695
N=3: I(N)/I(1)=2.6157, enhancement=2.1314
N=4: I(N)/I(1)=3.2608, enhancement=2.0950
N=5: I(N)/I(1)=3.8143, enhancement=2.0602
N=10: I(N)/I(1)=5.5429, enhancement=1.9079
N=15: I(N)/I(1)=6.1598, enhancement=1.7845
N=20: I(N)/I(1)=6.1937, enhancement=1.6828
N=30: I(N)/I(1)=5.5392, enhancement=1.5257
N=50: I(N)/I(1)=3.8359, enhancement=1.3216
N=100: I(N)/I(1)=1.6544, enhancement=1.0755
N=800: I(N)/I(1)=1.8001, enhancement=0.9999
Peak: N=18, thickness 6.03 nm, I/I(1)=6.2278
First local peak N: thin law 17, flake without extinction 34
Thin law I(4)/I(1): 3.2565; error ratio on halving thickness 3.966
Each added layer gives over 5% more intensity up to N=9
First N past peak with intensity at or below N=1: none up to 800
First N past peak with intensity at or below N=2: 92
First N past peak with intensity at or below N=3: 71
First N past peak with intensity at or below N=4: 59
Separate-integral error: N=18 -0.02%, N=100 -2.76%
Error in I(1) if Stokes shift is ignored: -22.54%
Direct-solution depth-integral relative error: 3.3e-11
At peak: in-phase phonon share 99.852%, layer-sum error 0.0009%
Changes below: one-layer enhancement; I(4)/I(1)
Oxide -5%: +18.82%; +1.36%
Oxide +5%: -37.39%; +0.53%
Flake index 2.4+1.0i: +0.32%; +5.18%
Air gap 0.5 nm: -0.77%; +0.01%
Numerical aperture 0.8: -2.39%; +2.82%
Out-of-plane index 1.8, relative to isotropic cone: +0.000%; +0.001%
Heating inputs: 1.0 mW, spot 1.0 um, oxide conductivity 1.4 W/(m K)
At peak: absorbed 35.17%, heating without lateral spreading (overestimate) 96.0 K
Stokes occupation change from 300 K with that overestimate: +0.271%
done: every assertion held
```
